**Overlap repulsion and radical products in a tin–carbon triplet**

For radical orbitals $a$ and $b$ with overlap $S$, one electron in σ and one in σ* cost $-2S\gamma/(1-S^2)$ relative to the sites, where $\gamma=h_{ab}-S(h_{aa}+h_{bb})/2$. With the Coulomb integral $J$ and exchange integral $K$, parallel spins cost $D=(-2S\gamma+S^2J-K)/(1-S^2)$ more than antiparallel spins in the same frozen orbitals. The program asserts the first formula against numerical levels of 200 random polar two-site problems, and the second against energies of complete 34-electron determinants of H₃Sn–CH₃. It also asserts that $D$ changes sign when symmetry removes the overlap, that the relaxed triplet energy falls at each step of the sampled stretch, and that the fragments at 4.0 Å are nearly neutral with one unpaired electron each. At 2.15 Å the output gives $D=5.02$ eV out of a frozen repulsion of 6.50 eV, which orbital relaxation reduces to 4.58 eV. Second-order perturbation theory gives 3.93 eV, and the larger basis lowers the Hartree–Fock value by 0.35 eV. The model treats a rigid gas-phase molecule, not a resist film.

## Program and output

```python
"""
Result under test: for normalized orbitals a, b with overlap S, one electron in
the bonding and one in the antibonding level cost, relative to the two sites,
    excess = -2 S gamma / (1 - S^2),   gamma = h_ab - S (h_aa + h_bb)/2.
With electron repulsion J=(aa|bb), K=(ab|ab), parallel minus antiparallel spins
in the same frozen orbitals cost
    D = (-2 S gamma + S^2 J - K) / (1 - S^2).
Test molecule: H3Sn-CH3, a = tin radical orbital, b = carbon radical orbital.
Energies are in hartree inside the program and in eV in the output.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh, sqrtm
from scipy import constants as const
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
SN_C, SN_H, C_H = 2.15, 1.71, 1.09       # angstrom, round geometry


def excess_formula(h, s):
    gamma = h[0, 1] - s * (h[0, 0] + h[1, 1]) / 2
    return -2 * s * gamma / (1 - s * s)


# ---------- two-level problem: symbolic roots and random polar cases ----------
al, ga, ov, en = sp.symbols("alpha gamma S E", real=True)
coupling = ga + al * ov
secular = (al - en)**2 - (coupling - en * ov)**2
for root in (al + ga / (1 + ov), al - ga / (1 - ov)):
    assert sp.simplify(secular.subs(en, root)) == 0

rng = np.random.default_rng(4)
for _ in range(200):
    s = rng.uniform(-0.8, 0.8)
    h = np.diag(rng.uniform(-15, -5, 2))
    h[0, 1] = h[1, 0] = rng.uniform(-12, 12)
    metric = np.array([[1, s], [s, 1]])
    levels = eigh(h, metric, eigvals_only=True)
    rise = levels[1] - max(h[0, 0], h[1, 1])
    drop = min(h[0, 0], h[1, 1]) - levels[0]
    assert abs(rise - drop - excess_formula(h, s)) < 1e-9
    half = np.linalg.inv(np.real(sqrtm(metric)))
    raised = np.trace(half @ h @ half) - np.trace(h)
    assert abs(raised - (rise - drop)) < 1e-9


def simple_shifts(gamma, s):
    """Equal sites at zero energy: (bonding drop, antibonding rise)."""
    e = eigh([[0, gamma], [gamma, 0]], [[1, s], [s, 1]], eigvals_only=True)
    return -e[0], e[1]


model_gamma, model_s = -3.0, 0.3         # eV and pure number, round values
model_drop, model_rise = simple_shifts(model_gamma, model_s)
flat_drop, flat_rise = simple_shifts(model_gamma, 0.0)
assert model_rise > model_drop and abs(flat_rise - flat_drop) < 1e-12


# ---------- geometry and fragments ----------
def ring(radius, z, first_angle):
    angles = np.radians(first_angle + np.array([0, 120, 240]))
    return [("H", (radius * np.cos(t), radius * np.sin(t), z)) for t in angles]


def stannyl():
    return [("Sn", (0, 0, 0))] + ring(SN_H * np.sqrt(8) / 3, -SN_H / 3, 0)


def methyl(shape, z):
    carbon = [("C", (0, 0, z))]
    if shape == "pyramid":
        return carbon + ring(C_H * np.sqrt(8) / 3, z + C_H / 3, 60)
    if shape == "facing":                # planar, radical orbital along bond
        return carbon + ring(C_H, z, 60)
    turned = np.radians([0, 120, 240])   # planar, radical orbital across bond
    return carbon + [("H", (C_H * np.sin(t), 0, z + C_H * np.cos(t)))
                     for t in turned]


def build(atoms, basis, spin, charge=0):
    options = {}
    if any(name == "Sn" for name, _ in atoms):
        options["ecp"] = {"Sn": basis}
    return gto.M(atom=atoms, basis=basis, spin=spin, charge=charge,
                 unit="Angstrom", verbose=0, **options)


def run(mf, dm0=None):
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel(dm0=dm0)
    if not mf.converged:
        mo, occ = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(mo, occ)
    assert mf.converged
    return mf


def radical(atoms, basis):
    return run(scf.ROHF(build(atoms, basis, 1)))


def analyse(tin, carbon, shape, distance, basis):
    """Frozen-fragment determinants and their two-orbital description."""
    mol = build(stannyl() + methyl(shape, distance), basis, 2)
    assert mol.nelectron == 34           # 28 tin core electrons are replaced
    mf = scf.UHF(mol)
    metric, hcore = mf.get_ovlp(), mf.get_hcore()
    n_tin, n_all = tin.mol.nao, mol.nao

    def padded(frag, occupation, start):
        block = frag.mo_coeff[:, frag.mo_occ == occupation]
        full = np.zeros((n_all, block.shape[1]))
        full[start:start + block.shape[0]] = block
        return full

    def projector(*columns):
        c = np.hstack(columns)
        return c @ np.linalg.solve(c.T @ metric @ c, c.T)

    core = np.hstack([padded(tin, 2, 0), padded(carbon, 2, n_tin)])
    a, b = padded(tin, 1, 0), padded(carbon, 1, n_tin)
    assert a.shape[1] == 1 and b.shape[1] == 1
    p_core = projector(core)
    parallel = np.array([projector(core, a, b), p_core])
    antiparallel = np.array([projector(core, a), projector(core, b)])
    e_par = mf.energy_tot(parallel, hcore)
    e_anti = mf.energy_tot(antiparallel, hcore)

    # the two radical orbitals, made orthogonal to the closed shells only
    x = np.hstack([a, b])
    x = x - p_core @ metric @ x
    x = x / np.sqrt(np.diag(x.T @ metric @ x))
    if (x.T @ metric @ x)[0, 1] < 0:
        x[:, 1] *= -1
    vj, vk = mf.get_jk(mol, 2 * p_core)
    h2 = x.T @ (hcore + vj - vk / 2) @ x
    s2 = x.T @ metric @ x
    s = s2[0, 1]

    def repulsion(u, v):
        cj, ck = mf.get_jk(mol, np.outer(u, u))
        return v @ cj @ v, v @ ck @ v

    J, K = repulsion(x[:, 0], x[:, 1])
    excess = excess_formula(h2, s)
    repulsive_part = (s * s * J - K) / (1 - s * s)
    # complete 34-electron determinants against the two-orbital formula
    assert abs(e_par - e_anti - excess - repulsive_part) < 1e-6
    # sigma, sigma-star triplet against one electron in a and one in b
    levels, mix = eigh(h2, s2)
    mo = x @ mix
    j_mo, k_mo = repulsion(mo[:, 0], mo[:, 1])
    site_energy = (np.trace(h2) - 2 * s * h2[0, 1] + J - K) / (1 - s * s)
    assert abs(levels.sum() + j_mo - k_mo - site_energy) < 1e-6
    return dict(mf=mf, dm=parallel, metric=metric, n_tin=n_tin, S=s, J=J, K=K,
                haa=h2[0, 0], hbb=h2[1, 1], hab=h2[0, 1],
                gamma=h2[0, 1] - s * np.trace(h2) / 2,
                drop=min(h2[0, 0], h2[1, 1]) - levels[0],
                rise=levels[1] - max(h2[0, 0], h2[1, 1]),
                excess=excess, rep=repulsive_part, D=e_par - e_anti,
                frozen=e_par - tin.e_tot - carbon.e_tot,
                rest=e_anti - tin.e_tot - carbon.e_tot)


def relax(data):
    mf = run(data["mf"], data["dm"])
    metric, n = data["metric"], data["n_tin"]
    weight = 1.0
    for k in (0, 1):
        c = mf.mo_coeff[k][:, mf.mo_occ[k] > 0]
        weight *= np.linalg.det(c.T @ metric @ data["dm"][k] @ metric @ c)
    dm = mf.make_rdm1()
    spin = np.diag((dm[0] - dm[1]) @ metric)[:n].sum()
    electrons = np.diag((dm[0] + dm[1]) @ metric)[:n].sum()
    charge = mf.mol.atom_charges()[:4].sum() - electrons
    return dict(mf=mf, e=mf.e_tot, weight=weight, spin=spin, charge=charge,
                s2=mf.spin_square()[0])


# ---------- stretch of the Sn-C bond, smaller basis ----------
small, large = "def2-svp", "def2-tzvp"
tin = radical(stannyl(), small)
carbon = radical(methyl("pyramid", 0), small)
tin_u = run(scf.UHF(tin.mol), tin.make_rdm1())
carbon_u = run(scf.UHF(carbon.mol), carbon.make_rdm1())
limit = tin_u.e_tot + carbon_u.e_tot

distances = [SN_C, 2.5, 3.0, 4.0]
frozen = [analyse(tin, carbon, "pyramid", r, small) for r in distances]
relaxed = [relax(f) for f in frozen]
curve = [r["e"] - limit for r in relaxed]
assert all(f["D"] > 0 and f["rise"] > f["drop"] for f in frozen)
assert all(curve[i] > curve[i + 1] for i in range(3))
assert all(r["s2"] < 2.1 for r in relaxed)
assert abs(relaxed[-1]["spin"] - 1) < 0.15      # one unpaired electron each
assert abs(relaxed[-1]["charge"]) < 0.15        # neutral fragments

# ---------- control: same distance, overlap removed by symmetry ----------
control = {}
for shape in ("facing", "turned"):
    planar = radical(methyl(shape, 0), small)
    control[shape] = analyse(tin, planar, shape, 3.0, small)
assert abs(control["turned"]["S"]) < 1e-5
assert control["turned"]["D"] < 0 < control["facing"]["D"]

# ---------- ground state and correlation ----------
ground = scf.RHF(build(stannyl() + methyl("pyramid", SN_C), small, 0))
ground = run(ground)
vertical = relaxed[0]["e"] - ground.e_tot
mp_limit = mp.UMP2(tin_u).run().e_tot + mp.UMP2(carbon_u).run().e_tot
mp_triplet = mp.UMP2(relaxed[0]["mf"]).run().e_tot
mp_ground = mp.MP2(ground).run().e_tot
mp_excess = mp_triplet - mp_limit
assert mp_excess > 0 and vertical > 0

# ---------- larger basis and closed-shell ions ----------
tin_l = radical(stannyl(), large)
carbon_l = radical(methyl("pyramid", 0), large)
frozen_l = analyse(tin_l, carbon_l, "pyramid", SN_C, large)
relaxed_l = relax(frozen_l)
limit_l = (run(scf.UHF(tin_l.mol), tin_l.make_rdm1()).e_tot
           + run(scf.UHF(carbon_l.mol), carbon_l.make_rdm1()).e_tot)
excess_l = relaxed_l["e"] - limit_l
assert abs(excess_l - curve[0]) < 0.2 * curve[0]


def ion_limit(basis, radicals):
    cation = run(scf.RHF(build(stannyl(), basis, 0, 1)))
    anion = run(scf.RHF(build(methyl("pyramid", 0), basis, 0, -1)))
    return cation.e_tot + anion.e_tot - radicals


ions_small, ions_large = ion_limit(small, limit), ion_limit(large, limit_l)
assert ions_large > 0

# ---------- output ----------
print(f"Model: gamma = {model_gamma:.1f} eV, S = {model_s:.1f}")
print(f"  bonding drop {model_drop:.3f} eV, antibonding rise {model_rise:.3f} eV")
print(f"  same gamma, S = 0: drop {flat_drop:.3f}, rise {flat_rise:.3f} eV")
print(f"H3Sn-CH3: Sn-C {SN_C}, Sn-H {SN_H}, C-H {C_H} angstrom, tetrahedral")
f0 = frozen[0]
print("Two-orbital quantities at Sn-C = 2.15 angstrom, HF/def2-SVP:")
print(f"  overlap S = {f0['S']:.4f}")
for key, label in (("haa", "tin site energy h_aa"),
                   ("hbb", "carbon site energy h_bb"),
                   ("hab", "coupling h_ab"), ("gamma", "gamma"),
                   ("J", "J"), ("K", "K"), ("drop", "bonding drop"),
                   ("rise", "antibonding rise"),
                   ("excess", "rise minus drop"),
                   ("rep", "electron-repulsion part of D"),
                   ("D", "D, parallel minus antiparallel"),
                   ("rest", "remainder of frozen interaction"),
                   ("frozen", "frozen triplet minus radicals")):
    print(f"  {label} = {f0[key] * EV:.3f} eV")
print("Stretch: R(angstrom), S, D(eV), frozen(eV), relaxed triplet(eV)")
for r, f, e in zip(distances, frozen, curve):
    print(f"  {r:.2f}  {f['S']:.4f}  {f['D']*EV:.3f}  "
          f"{f['frozen']*EV:.3f}  {e*EV:.3f}")
print("Relaxed: R(angstrom), Mulliken SnH3 spin, Mulliken SnH3 charge(e), <S^2>, frozen weight")
for r, q in zip(distances, relaxed):
    print(f"  {r:.2f}  {q['spin']:.3f}  {q['charge']:.3f}  "
          f"{q['s2']:.3f}  {q['weight']:.3f}")
print("Control, planar methyl at 3.00 angstrom:")
for shape in ("facing", "turned"):
    c = control[shape]
    print(f"  {shape}: |S| = {abs(c['S']):.4f}, K = {c['K']*EV:.4f} eV, "
          f"D = {c['D']*EV:.4f} eV")
print(f"Vertical triplet above ground state, HF: {vertical*EV:.3f} eV")
print(f"  same with MP2: {(mp_triplet-mp_ground)*EV:.3f} eV")
print(f"Radicals above ground state, HF: {(limit-ground.e_tot)*EV:.3f} eV")
print(f"  same with MP2: {(mp_limit-mp_ground)*EV:.3f} eV")
print(f"Triplet above radicals at 2.15 angstrom, HF: {curve[0]*EV:.3f} eV")
print(f"  = {curve[0]*EV*const.e*const.N_A/1000:.1f} kJ/mol")
print(f"  same with MP2: {mp_excess*EV:.3f} eV")
print(f"  orbital relaxation: {(curve[0]-f0['frozen'])*EV:.3f} eV")
print(f"  HF/def2-TZVP: {excess_l*EV:.3f} eV, "
      f"basis shift {(excess_l-curve[0])*EV:.3f} eV")
print(f"D with def2-TZVP: {frozen_l['D']*EV:.3f} eV, "
      f"shift {(frozen_l['D']-f0['D'])*EV:.3f} eV")
print(f"SnH3+ and CH3- apart, above radicals: SVP {ions_small*EV:.2f}, "
      f"TZVP {ions_large*EV:.2f} eV")
spin_orbit = 0.3                         # eV, rough size for a tin 5p electron
print(f"Spin-orbit scale, rough input: {spin_orbit:.1f} eV")
print(f"  its square over the vertical gap, not a level shift: {spin_orbit**2/(vertical*EV):.3f} eV")
photon = const.h * const.c / (13.5e-9 * const.e)
print(f"Photon energy at 13.5 nm: {photon:.1f} eV")
print("done: every assertion held")
```

Printed output:

```
Model: gamma = -3.0 eV, S = 0.3
  bonding drop 2.308 eV, antibonding rise 4.286 eV
  same gamma, S = 0: drop 3.000, rise 3.000 eV
H3Sn-CH3: Sn-C 2.15, Sn-H 1.71, C-H 1.09 angstrom, tetrahedral
Two-orbital quantities at Sn-C = 2.15 angstrom, HF/def2-SVP:
  overlap S = 0.5670
  tin site energy h_aa = -17.806 eV
  carbon site energy h_bb = -23.354 eV
  coupling h_ab = -15.357 eV
  gamma = -3.688 eV
  J = 9.329 eV
  K = 3.778 eV
  bonding drop = 0.538 eV
  antibonding rise = 6.702 eV
  rise minus drop = 6.164 eV
  electron-repulsion part of D = -1.147 eV
  D, parallel minus antiparallel = 5.016 eV
  remainder of frozen interaction = 1.482 eV
  frozen triplet minus radicals = 6.498 eV
Stretch: R(angstrom), S, D(eV), frozen(eV), relaxed triplet(eV)
  2.15  0.5670  5.016  6.498  4.583
  2.50  0.4672  2.780  3.086  2.504
  3.00  0.3256  1.065  1.053  0.921
  4.00  0.1216  0.114  0.104  0.092
Relaxed: R(angstrom), Mulliken SnH3 spin, Mulliken SnH3 charge(e), <S^2>, frozen weight
  2.15  1.294  -0.295  2.010  0.782
  2.50  1.101  -0.100  2.013  0.957
  3.00  1.019  -0.020  2.012  0.987
  4.00  1.003  -0.003  2.011  0.994
Control, planar methyl at 3.00 angstrom:
  facing: |S| = 0.2824, K = 0.8312 eV, D = 0.8169 eV
  turned: |S| = 0.0000, K = 0.0494 eV, D = -0.0494 eV
Vertical triplet above ground state, HF: 6.840 eV
  same with MP2: 7.270 eV
Radicals above ground state, HF: 2.257 eV
  same with MP2: 3.340 eV
Triplet above radicals at 2.15 angstrom, HF: 4.583 eV
  = 442.2 kJ/mol
  same with MP2: 3.930 eV
  orbital relaxation: -1.916 eV
  HF/def2-TZVP: 4.237 eV, basis shift -0.345 eV
D with def2-TZVP: 5.059 eV, shift 0.043 eV
SnH3+ and CH3- apart, above radicals: SVP 10.00, TZVP 9.48 eV
Spin-orbit scale, rough input: 0.3 eV
  its square over the vertical gap, not a level shift: 0.013 eV
Photon energy at 13.5 nm: 91.8 eV
done: every assertion held
```
